# Spreading Resistance of an Equipotential Disk on a Semiconductor Half-Space: test program

```python
"""Spreading resistance of an equipotential disk on a uniform half-space.

Result under test: R = rho / (4 a)
  rho : resistivity of the half-space (ohm cm)
  a   : disk radius (cm)
  R   : disk voltage over total current, return electrode at infinity (ohm)
The surface outside the disk is insulating. The disk current density is also
found from the point-source potential rho I/(2 pi distance) by a boundary-
integral solution that does not use the closed-form potential.
Lengths are in cm unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe, j0, j1

mp.mp.dps = 40

# ---------------- example inputs (rough typical values, n-type InP) --------
density = 1e17              # electrons per cm^3
mobility = 3000.0           # cm^2/(V s)
a = 50e-4                   # disk radius
wafer = 350e-4              # wafer thickness
rho_c = 1e-5                # interface resistivity, ohm cm^2
gold_resistivity = 2.4e-6   # ohm cm
gold_thickness = 300e-7     # cm
probe = 5e-4                # radius of the central probe
current = 0.010             # A
temperature = 300.0         # K
hot = 358.0                 # K
mass_ratio = 0.08           # electron effective mass / free mass
kappa = 0.68                # thermal conductivity, W/(cm K)
permittivity_ratio = 12.5
barrier = 0.5               # surface band bending, V

q = const.e
rho = 1 / (q * density * mobility)
R_disk = rho / (4 * a)
area = np.pi * a**2
sheet = gold_resistivity / gold_thickness


# ---------------- closed-form potential, unit radius and voltage -----------
def potential(r, z):
    s = r**2 + z**2 - 1
    xi = mp.sqrt((s + mp.sqrt(s**2 + 4 * z**2)) / 2)
    return 1 - 2 / mp.pi * mp.atan(xi)


h = mp.mpf("1e-8")
laplace_error = 0.0
for r, z in [(0.3, 0.2), (0.9, 0.4), (1.5, 0.3), (2.0, 2.5)]:
    r, z = mp.mpf(r), mp.mpf(z)
    mid = potential(r, z)
    right, left = potential(r + h, z), potential(r - h, z)
    d_rr = (right - 2 * mid + left) / h**2
    d_r = (right - left) / (2 * h)
    d_zz = (potential(r, z + h) - 2 * mid + potential(r, z - h)) / h**2
    size = abs(d_rr) + abs(d_r / r) + abs(d_zz)
    laplace_error = max(laplace_error, float(abs(d_rr + d_r / r + d_zz) / size))
assert laplace_error < 1e-10

for r in (mp.mpf("0.2"), mp.mpf("0.7"), mp.mpf("0.95")):
    assert abs(potential(r, mp.mpf(0)) - 1) < 1e-20
    slope = (potential(r, mp.mpf(0)) - potential(r, h)) / h
    assert abs(slope * mp.pi * mp.sqrt(1 - r**2) / 2 - 1) < 1e-6
for r in (mp.mpf("1.1"), mp.mpf(2), mp.mpf(5)):
    assert abs((potential(r, h) - potential(r, mp.mpf(0))) / h) < 1e-6

# current through a hemisphere of radius 3; in these units it should be 4
x, w = np.polynomial.legendre.leggauss(30)
flux = 0.0
for c, weight in zip((x + 1) / 2, w / 2):
    c = mp.mpf(float(c))
    sine = mp.sqrt(1 - c**2)
    outer = potential((3 + h) * sine, (3 + h) * c)
    inner = potential((3 - h) * sine, (3 - h) * c)
    flux += weight * float(-(outer - inner) / (2 * h)) * 2 * np.pi * 9
assert abs(flux / 4 - 1) < 1e-8
far = mp.mpf(1000)
assert abs(potential(far * 0.6, far * 0.8) * 2 * mp.pi * far / 4 - 1) < 1e-5

half_depth = brentq(lambda d: float(potential(mp.mpf(0), mp.mpf(d))) - 0.5,
                    0.1, 10)
tenth_depth = brentq(lambda d: float(potential(mp.mpf(0), mp.mpf(d))) - 0.1,
                     0.1, 50)
assert abs(half_depth - 1) < 1e-8

# ---------------- boundary-integral solution on annuli ---------------------
rings = 420
angle = np.linspace(0, np.pi / 2, rings + 1)
edges = a * np.sin(angle)
points = a * np.sin((angle[1:] + angle[:-1]) / 2)
ring_area = np.pi * np.diff(edges**2)


def inverse_distance_integral(r, b):
    """Integral of 1/distance over a disk of radius b, seen in-plane at r."""
    low, high = np.minimum(r, b), np.maximum(r, b)
    m = (low / high)**2
    return np.where(r < b, 4 * b * ellipe(m),
                    4 * r * (ellipe(m) - (1 - m) * ellipk(m)))


disks = inverse_distance_integral(points[:, None], edges[None, :])
half_space = rho / (2 * np.pi) * np.diff(disks, axis=1)


def solve_contact(interface=0.0, film=0.0, depth=None):
    """Resistance and current density per unit current, with added effects."""
    matrix = half_space + interface * np.eye(rings)
    if film:
        reach = np.minimum(points[:, None], points[None, :])
        lateral = np.log(np.maximum(reach / probe, 1.0))
        matrix = matrix + film / (2 * np.pi) * lateral * ring_area
    if depth:
        nodes, weights = np.polynomial.legendre.leggauss(100)
        k = 10 * (nodes + 1) / depth
        weights = 10 * weights / depth
        source = edges * j1(k[:, None] * edges) / k[:, None]
        factor = weights * (np.tanh(k * depth) - 1)
        matrix = matrix + rho * (j0(points[:, None] * k) * factor) @ np.diff(
            source, axis=1)
    j = np.linalg.solve(matrix, np.ones(rings))
    total = ring_area @ j
    return 1 / total, j / total


R_numeric, j_numeric = solve_contact()
assert abs(R_numeric / R_disk - 1) < 1e-3   # finite number of annuli
enclosed = np.concatenate([[0], np.cumsum(ring_area * j_numeric)])
enclosed_formula = 1 - np.sqrt(np.maximum(1 - (edges / a)**2, 0))
assert np.max(np.abs(enclosed - enclosed_formula)) < 3e-3
inner_half = np.interp(a / 2, edges, enclosed)
outer_tenth = 1 - np.interp(0.9 * a, edges, enclosed)

# uniform injection: mean disk potential per unit current
mean = quad(lambda r: 4 * a * ellipe((r / a)**2) * 2 * r / a**2, 0, a)[0]
R_uniform = rho / (2 * np.pi) * mean / area
assert abs(R_uniform / (8 * rho / (3 * np.pi**2 * a)) - 1) < 1e-7

# interface resistance and its two bounds
R_interface = rho_c / area
R_with_interface, _ = solve_contact(interface=rho_c)
assert R_disk + R_interface < R_with_interface < R_uniform + R_interface

# grounded back plane; the next term is of relative order (a/wafer)^2
R_back, _ = solve_contact(depth=wafer)
back_shift = R_back - R_numeric
back_formula = -rho * np.log(2) / (2 * np.pi * wafer)
assert abs(back_shift / back_formula - 1) < 0.02

# metal film fed at its centre; first order in sheet resistance
R_film, _ = solve_contact(film=sheet)
film_shift = R_film - R_numeric
film_formula = sheet / (2 * np.pi) * (
    np.log(a / probe) - (1 - (probe / a)**2) / 2)
assert abs(film_shift / film_formula - 1) < 0.05

R_combined, j_combined = solve_contact(rho_c, sheet, wafer)

# self-heating: conduct the Joule heat outward through spheroidal shells
voltage = current * R_disk


def heat_inside(xi):
    return quad(lambda s: (1 + s**2) * (2 / np.pi / (1 + s**2))**2, 0, xi)[0]


heating_factor = quad(lambda xi: heat_inside(xi) / (1 + xi**2), 0, np.inf)[0]
assert abs(heating_factor - 0.5) < 1e-6
warming = voltage**2 / (2 * rho * kappa)

# ballistic injection of a Maxwellian electron gas (SI inside this block)
mass = mass_ratio * const.m_e
thermal = const.k * temperature
spread = np.sqrt(thermal / mass)
one_way = spread * quad(lambda u: u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi),
                        0, 12)[0]
assert abs(one_way / (np.sqrt(8 * thermal / (np.pi * mass)) / 4) - 1) < 1e-7
R_ballistic = (thermal / q) / (q * density * 1e6 * one_way * area * 1e-4)
band_density = 2 * (2 * np.pi * mass * thermal / const.h**2)**1.5 * 1e-6
depletion_nm = 1e9 * np.sqrt(2 * permittivity_ratio * const.epsilon_0 * barrier
                             / (q * density * 1e6))

R_hot = R_disk * hot / temperature          # mobility assumed to vary as 1/T
radius_interface = a * R_interface / R_disk
radius_ballistic = a * R_ballistic / R_disk
centre_field = 2 * voltage / (np.pi * a)
peak_field = rho * current * j_combined.max()


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("electron density", density, "cm^-3")
show("mobility", mobility, "cm2/Vs")
show("disk radius", a * 1e4, "um")
show("wafer thickness", wafer * 1e4, "um")
show("temperature", temperature, "K")
show("current", current * 1e3, "mA")
show("resistivity", rho, "ohm cm")
show("R = rho/(4a)", R_disk, "ohm")
show("R from boundary integral", R_numeric, "ohm", 6)
show("relative difference of the two", R_numeric / R_disk - 1, "", 2)
show("number of annuli", rings)
show("largest relative Laplace residual", laplace_error, "", 2)
show("hemisphere flux / (a V/rho)", flux, "", 8)
show("disk voltage", voltage * 1e3, "mV")
show("field at disk centre", centre_field, "V/cm", 3)
show("current inside half radius", 100 * inner_half, "%", 3)
show("current in outer tenth of radius", 100 * outer_tenth, "%", 3)
show("axial depth with half the voltage left", half_depth * a * 1e4, "um")
show("axial depth with a tenth left", tenth_depth * a * 1e4, "um")
show("uniform injection R", R_uniform, "ohm")
show("uniform injection R / disk R", R_uniform / R_disk)
show("interface resistivity", rho_c, "ohm cm2")
show("interface resistance", R_interface, "ohm")
show("lower bound with interface", R_disk + R_interface, "ohm")
show("computed R with interface", R_with_interface, "ohm")
show("upper bound with interface", R_uniform + R_interface, "ohm")
show("back-plane shift, computed", back_shift, "ohm", 3)
show("back-plane shift, formula", back_formula, "ohm", 3)
show("gold resistivity", gold_resistivity, "ohm cm")
show("gold thickness", gold_thickness * 1e7, "nm")
show("gold sheet resistance", sheet, "ohm/square", 3)
show("probe radius", probe * 1e4, "um")
show("gold-film shift, computed", film_shift, "ohm", 3)
show("gold-film shift, formula", film_formula, "ohm", 3)
show("R with interface, film, back plane", R_combined, "ohm")
show("combined change from rho/(4a)", 100 * (R_combined / R_disk - 1), "%", 3)
show("largest normal field, combined", peak_field, "V/cm", 2)
show("effective mass / free mass", mass_ratio)
show("ballistic resistance", R_ballistic, "ohm", 2)
show("density / band density of states", density / band_density, "", 2)
show("relative permittivity", permittivity_ratio)
show("surface band bending", barrier, "V")
show("surface depletion width", depletion_nm, "nm", 2)
show("thermal conductivity", kappa, "W/(cm K)")
show("disk self-heating", warming * 1e3, "mK", 2)
show("hot operating temperature", hot, "K")
show("R when hot, mobility as 1/T", R_hot, "ohm")
show("change when hot", 100 * (R_hot / R_disk - 1), "%", 3)
show("radius: interface R = rho/(4a)", radius_interface * 1e4, "um", 3)
show("radius: ballistic R = rho/(4a)", radius_ballistic * 1e7, "nm", 2)
print("verified")
```

It prints:

```
electron density: 1e+17 cm^-3
mobility: 3000 cm2/Vs
disk radius: 50 um
wafer thickness: 350 um
temperature: 300 K
current: 10 mA
resistivity: 0.02081 ohm cm
R = rho/(4a): 1.04 ohm
R from boundary integral: 1.04025 ohm
relative difference of the two: 8.5e-10
number of annuli: 420
largest relative Laplace residual: 1.8e-16
hemisphere flux / (a V/rho): 4
disk voltage: 10.4 mV
field at disk centre: 1.32 V/cm
current inside half radius: 13.4 %
current in outer tenth of radius: 43.6 %
axial depth with half the voltage left: 50 um
axial depth with a tenth left: 315.7 um
uniform injection R: 1.124 ohm
uniform injection R / disk R: 1.081
interface resistivity: 1e-05 ohm cm2
interface resistance: 0.1273 ohm
lower bound with interface: 1.168 ohm
computed R with interface: 1.206 ohm
upper bound with interface: 1.252 ohm
back-plane shift, computed: -0.0653 ohm
back-plane shift, formula: -0.0656 ohm
gold resistivity: 2.4e-06 ohm cm
gold thickness: 300 nm
gold sheet resistance: 0.08 ohm/square
probe radius: 5 um
gold-film shift, computed: 0.0229 ohm
gold-film shift, formula: 0.023 ohm
R with interface, film, back plane: 1.162 ohm
combined change from rho/(4a): 11.7 %
largest normal field, combined: 6.1 V/cm
effective mass / free mass: 0.08
ballistic resistance: 0.0022 ohm
density / band density of states: 0.18
relative permittivity: 12.5
surface band bending: 0.5 V
surface depletion width: 83 nm
thermal conductivity: 0.68 W/(cm K)
disk self-heating: 3.8 mK
hot operating temperature: 358 K
R when hot, mobility as 1/T: 1.241 ohm
change when hot: 19.3 %
radius: interface R = rho/(4a): 6.12 um
radius: ballistic R = rho/(4a): 1e+02 nm
verified
```
